# Why helium 1s² to 2s2p has a nonzero dipole amplitude: a program that tests the result

```python
# Result under test: the one-body dipole D = z1 + z2 connects the correlated
# helium states labelled 1s^2 1S and 2s2p 1P, although it vanishes between
# those two configurations when they share one orthonormal orbital set.
# For ground = sum C_ij s_i s_j + sum G_ab (p_a.p_b)/sqrt(3) and
# final = sum F_ia (s_i p_a + p_a s_i)/sqrt(2), with d_ia = <s_i|z|p_a>,
# A = sqrt(2) [sum C_ij F_ia d_ja + sum G_ab F_ib d_ia / sqrt(3)].
# Atomic units inside; eV and angstrom in the output. Nuclear charge Z = 2.
# The 2s2p level is a resonance, treated here as a discrete state.
import numpy as np
from types import SimpleNamespace
from scipy.constants import physical_constants, h, c, e
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar
from scipy.special import eval_genlaguerre
from pyscf import gto

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10
HC = h * c / e * 1e10
Z = 2.0
ROOT2, ROOT3 = np.sqrt(2.0), np.sqrt(3.0)

# Radial quadrature, and a unit-interval rule for the inner radius r*t.
u, wu = np.polynomial.legendre.leggauss(120)
r = 3 * (1 + u) / (1 - u)
wr = wu * 6 / (1 - u) ** 2
t, wt = np.polynomial.legendre.leggauss(60)
t, wt = (1 + t) / 2, wt / 2


def radial(x, l, degree, order, decay):
    """r times the radial function, and its derivative (not normalized)."""
    y = 2 * decay * x
    lag = eval_genlaguerre(degree, float(order), y)
    dlag = np.zeros_like(x)
    if degree > 0:
        dlag = -eval_genlaguerre(degree - 1, float(order + 1), y)
    g = x ** (l + 1) * np.exp(-decay * x)
    return g * lag, g * (((l + 1) / x - decay) * lag + 2 * decay * dlag)


def orbitals(l, specs):
    val, slope, inner = [], [], []
    for degree, order, decay in specs:
        f, df = radial(r, l, degree, order, decay)
        norm = np.sqrt(np.sum(wr * f * f))
        val.append(f / norm)
        slope.append(df / norm)
        inner.append(radial(r[:, None] * t, l, degree, order, decay)[0] / norm)
    return SimpleNamespace(l=l, val=np.array(val), slope=np.array(slope),
                           inner=np.array(inner))


def rotate(orb, matrix):
    """New orbitals are the rows of matrix applied to the old ones."""
    return SimpleNamespace(l=orb.l, val=matrix @ orb.val,
                           slope=matrix @ orb.slope,
                           inner=np.tensordot(matrix, orb.inner, 1))


def one_body(o):
    potential = o.l * (o.l + 1) / (2 * r ** 2) - Z / r
    return 0.5 * (o.slope * wr) @ o.slope.T + (o.val * wr * potential) @ o.val.T


def slater(k, a, b, cc, dd):
    """Integral of a*b (electron 1), c*d (electron 2), r<^k / r>^(k+1)."""
    def densities(x, y):
        outer = x.val[:, None] * y.val[None]
        inner = np.einsum("int,jnt,t->ijn", x.inner, y.inner, wt * t ** k)
        return outer.reshape(-1, r.size), inner.reshape(-1, r.size)
    out1, in1 = densities(a, b)
    out2, in2 = densities(cc, dd)
    res = (in1 * wr) @ out2.T + (out1 * wr) @ in2.T
    return res.reshape(len(a.val), len(b.val), len(cc.val), len(dd.val))


def hamiltonians(s, p, strength=1.0):
    """1S matrix in products (ss, pp) and 1P matrix in symmetrized sp."""
    ns, n_p = len(s.val), len(p.val)
    hs, hp, one_s, one_p = one_body(s), one_body(p), np.eye(ns), np.eye(n_p)
    ssss = slater(0, s, s, s, s).transpose(0, 2, 1, 3).reshape(ns**2, ns**2)
    sspp = slater(1, s, p, s, p).transpose(0, 2, 1, 3) / ROOT3
    sspp = sspp.reshape(ns**2, n_p**2)
    pppp = slater(0, p, p, p, p) + 0.4 * slater(2, p, p, p, p)
    pppp = pppp.transpose(0, 2, 1, 3).reshape(n_p**2, n_p**2)
    h_ss = np.kron(hs, one_s) + np.kron(one_s, hs) + strength * ssss
    h_pp = np.kron(hp, one_p) + np.kron(one_p, hp) + strength * pppp
    h_S = np.block([[h_ss, strength * sspp], [strength * sspp.T, h_pp]])
    direct = slater(0, s, s, p, p).transpose(0, 2, 1, 3)
    exchange = slater(1, s, p, p, s).transpose(0, 2, 3, 1) / 3
    h_P = np.kron(hs, one_p) + np.kron(one_s, hp)
    h_P = h_P + strength * (direct + exchange).reshape(ns * n_p, ns * n_p)
    return h_S, h_P


def length_elements(s, p):
    return (s.val * wr * r) @ p.val.T / ROOT3


def velocity_elements(s, p):
    return (s.val * wr) @ (p.slope + p.val / r).T / ROOT3


def ground_state(h_S, ns, n_p):
    energy, vec = np.linalg.eigh(h_S)
    v = vec[:, 0] * np.sign(vec[0, 0])
    return energy[0], v[:ns**2].reshape(ns, ns), v[ns**2:].reshape(n_p, n_p)


def amplitude(C, G, F, M, parity=1):
    """parity = -1 for the antisymmetric derivative operator."""
    first = np.einsum("ij,ia,ja->", C, F, M)
    second = np.einsum("ab,ib,ia->", G, F, M) / ROOT3
    return ROOT2 * (first + parity * second)


def small_ci(s, p, strength=1.0):
    h_S, h_P = hamiltonians(s, p, strength)
    E0, C, G = ground_state(h_S, 2, 1)
    EP, VP = np.linalg.eigh(h_P)
    F_low = (VP[:, 0] * np.sign(VP[0, 0]))[:, None]
    F = (VP[:, 1] * np.sign(VP[1, 1]))[:, None]
    return SimpleNamespace(h_S=h_S, h_P=h_P, E0=E0, C=C, G=G, EP=EP, F=F,
                           F_low=F_low, d=length_elements(s, p),
                           A=amplitude(C, G, F, length_elements(s, p)))


def ground_terms(ci):
    """Amplitude parts by ground configuration: s1^2, s1s2, s2^2, p^2."""
    C, F, d = ci.C, ci.F[:, 0], ci.d[:, 0]
    return ROOT2 * np.array([C[0, 0] * F[0] * d[0],
                             C[0, 1] * (F[0] * d[1] + F[1] * d[0]),
                             C[1, 1] * F[1] * d[1],
                             ci.G[0, 0] * (F @ d) / ROOT3])


# Small CI in the He+ orbitals 1s, 2s, 2p.
s = orbitals(0, [(0, 1, Z), (1, 1, Z / 2)])
p = orbitals(1, [(0, 3, Z / 2)])
ci = small_ci(s, p)
d = ci.d[:, 0]
overlap = np.sum(wr * s.val[0] * s.val[1])
A_common = ROOT2 * overlap * d[0]
assert abs(A_common) < 1e-10
assert abs(ci.A) > 1e-3
assert ci.EP[1] > -Z**2 / 2
gap, gap_low = ci.EP[1] - ci.E0, ci.EP[0] - ci.E0
A_low = amplitude(ci.C, ci.G, ci.F_low, ci.d)
A_pure = amplitude(ci.C, ci.G, np.array([[0.0], [1.0]]), ci.d)
v = velocity_elements(s, p)
orbital_gap = one_body(p)[0, 0] - np.diag(one_body(s))
assert np.allclose(v[:, 0], orbital_gap * d, atol=1e-9)
A_vel = amplitude(ci.C, ci.G, ci.F, v, -1) / gap

# Normalized configurations 1s^2, 1s2s, 2s^2, 2p^2.
T = np.zeros((5, 4))
T[0, 0] = T[3, 2] = T[4, 3] = 1
T[1, 1] = T[2, 1] = 1 / ROOT2
H4 = T.T @ ci.h_S @ T
c4 = T.T @ np.append(ci.C.ravel(), ci.G.ravel())

# First-order amplitude against finite differences of the full CI.
step = 1e-3
slope_fd = (small_ci(s, p, step).A - small_ci(s, p, -step).A) / (2 * step)
e1, e2 = -Z**2 / 2, -Z**2 / 8
slope_terms = np.array([
    ROOT2 * d[0] * ci.h_P[0, 1] / (e2 - e1),
    d[0] * H4[0, 1] / (e1 - e2),
    ROOT2 * d[1] * H4[0, 2] / (2 * (e1 - e2)),
    ROOT2 / ROOT3 * d[1] * H4[0, 3] / (2 * (e1 - e2))])
assert abs(slope_terms.sum() - slope_fd) < 1e-5
assert abs(small_ci(s, p, 0.0).A) < 1e-9

# Relaxed closed shell phi^2 in the space of 1s and 2s.
def shell_energy(angle):
    phi = np.array([np.cos(angle), np.sin(angle)])
    pair = np.kron(phi, phi)
    return pair @ ci.h_S[:4, :4] @ pair


best = minimize_scalar(shell_energy, bounds=(-0.8, 0.8), method="bounded",
                       options={"xatol": 1e-10})
phi = np.array([np.cos(best.x), np.sin(best.x)])
phi_overlap = phi @ ci.F[:, 0]
A_relaxed = ROOT2 * phi_overlap * (phi @ d)

# The same CI in orbitals adapted to the final state.
f1, f2 = ci.F[:, 0]
adapted = small_ci(rotate(s, np.array([[f2, -f1], [f1, f2]])), p)
terms, terms_adapted = ground_terms(ci), ground_terms(adapted)
assert abs(adapted.E0 - ci.E0) < 1e-9
assert abs(adapted.A - ci.A) < 1e-8
assert abs(adapted.F[0, 0]) < 1e-8 and abs(terms_adapted[0]) < 1e-8
assert abs(terms.sum() - ci.A) < 1e-9
assert np.max(np.abs(terms - terms_adapted)) > 1e-3


# Independent road: Gaussian He+ orbitals and all two-electron products.
def gaussian_check():
    shells = [[0, [0.04 * 2.3**k, 1.0]] for k in range(16)]
    shells += [[1, [0.04 * 2.3**k, 1.0]] for k in range(10)]
    mol = gto.M(atom="He 0 0 0", basis={"He": shells}, verbose=0)
    core = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
    X = eigh(core, mol.intor("int1e_ovlp"))[1][:, :5]
    h5 = X.T @ core @ X
    z5 = X.T @ mol.intor("int1e_r")[2] @ X
    eri = np.einsum("pqrs,pi,qj,rk,sl->ijkl", mol.intor("int2e"),
                    X, X, X, X, optimize=True)
    one = np.eye(5)
    H = np.kron(h5, one) + np.kron(one, h5)
    H = H + eri.transpose(0, 2, 1, 3).reshape(25, 25)
    D = np.kron(z5, one) + np.kron(one, z5)
    energy, vec = np.linalg.eigh(H)
    orbital = one[0]
    for _ in range(200):
        fock = h5 + np.einsum("ijkl,k,l->ij", eri, orbital, orbital)
        orbital = np.linalg.eigh(fock)[1][:, 0]
    level = np.abs(energy - ci.EP[1]) < 1e-3
    full = np.linalg.norm(vec[:, 0] @ D @ vec[:, level])
    relaxed = np.linalg.norm(np.kron(orbital, orbital) @ D @ vec[:, level])
    return energy, full, relaxed


energy_g, A_gauss, A_relaxed_gauss = gaussian_check()
assert abs(energy_g[0] - ci.E0) < 2e-4
assert np.min(np.abs(energy_g - ci.EP[1])) < 2e-4
assert abs(A_gauss - abs(ci.A)) < 3e-4
assert abs(A_relaxed_gauss - abs(A_relaxed)) < 3e-4


# Larger s,p CI; the final state excludes the He+ 1s orbital.
def larger_ci(n):
    S = orbitals(0, [(k, 2, 1.5) for k in range(n)])
    P = orbitals(1, [(k, 4, 1.5) for k in range(n)])
    S = rotate(S, np.linalg.eigh(one_body(S))[1].T)
    P = rotate(P, np.linalg.eigh(one_body(P))[1].T)
    h_S, h_P = hamiltonians(S, P)
    E0, C, G = ground_state(h_S, n, n)
    M, V = length_elements(S, P), velocity_elements(S, P)
    E_low, F_low = np.linalg.eigh(h_P)
    F_low = F_low[:, 0].reshape(n, n)
    length = amplitude(C, G, F_low, M)
    velocity = amplitude(C, G, F_low, V, -1) / (E_low[0] - E0)
    assert abs(velocity / length - 1) < 0.1
    E_closed, vec = np.linalg.eigh(h_P[n:, n:])
    closed = vec[:, 0].reshape(n - 1, n)
    assert np.argmax(np.abs(closed)) == 0
    F = np.vstack([np.zeros(n), closed])
    return E0, E_closed[0], abs(amplitude(C, G, F, M)), closed[0, 0]**2


sizes = (8, 10, 12)
large = [larger_ci(n) for n in sizes]
assert large[2][0] <= large[1][0] + 1e-9 <= large[0][0] + 2e-9
assert large[2][0] < ci.E0
assert large[2][2] > 5e-3
assert abs(large[2][2] / large[1][2] - 1) < 0.02

names = ("1s^2", "1s2s", "2s^2", "2p^2")
print(f"Nuclear charge: {Z:.0f}")
print(f"He+ orbital energies 1s, 2s=2p: {e1*EV:.4f}, {e2*EV:.4f} eV")
print(f"<1s|z|2p>, <2s|z|2p>: {d[0]*ANG:.5f}, {d[1]*ANG:.5f} angstrom")
print("1S matrix in eV, order 1s^2, 1s2s, 2s^2, 2p^2:")
for row in H4 * EV:
    print("  " + "  ".join(f"{x:10.4f}" for x in row))
print("1P matrix in eV, order 1s2p, 2s2p:")
for row in ci.h_P * EV:
    print("  " + "  ".join(f"{x:10.4f}" for x in row))
print(f"Small-CI ground energy: {ci.E0*EV:.4f} eV")
print(f"Small-CI 1s2p, 2s2p energies: {ci.EP[0]*EV:.4f}, {ci.EP[1]*EV:.4f} eV")
print(f"He+ 1s threshold: {e1*EV:.4f} eV")
for name, coefficient in zip(names, c4):
    print(f"Ground coefficient {name}: {coefficient:.6f}")
print(f"Final coefficients 1s2p, 2s2p: {f1:.6f}, {f2:.6f}")
print(f"Common-orbital amplitude: {abs(A_common)*ANG:.6f} angstrom")
print(f"Relaxed phi coefficients 1s, 2s: {phi[0]:.6f}, {phi[1]:.6f}")
print(f"Relaxed closed-shell energy: {best.fun*EV:.4f} eV")
print(f"Overlap <phi|s'>: {phi_overlap:.6f}")
print(f"<phi|z|2p>: {phi @ d * ANG:.6f} angstrom")
print(f"Relaxation-only amplitude: {A_relaxed*ANG:.6f} angstrom")
print(f"CI ground to pure 2s2p amplitude: {A_pure*ANG:.6f} angstrom")
print(f"Full small-CI amplitude: {ci.A*ANG:.6f} angstrom")
print(f"Gaussian-road amplitude, magnitude: {A_gauss*ANG:.6f} angstrom")
print(f"Gaussian-road relaxed, magnitude: {A_relaxed_gauss*ANG:.6f} angstrom")
print(f"Velocity-form small-CI amplitude: {A_vel*ANG:.6f} angstrom")
print("Amplitude parts in angstrom by ground configuration:")
print("  He+ orbitals:      " + "  ".join(f"{x*ANG:.6f}" for x in terms))
print("  adapted orbitals:  "
      + "  ".join(f"{x*ANG:.6f}" for x in terms_adapted))
print("First-order parts in angstrom (final 1s2p; ground 1s2s, 2s^2, 2p^2):")
print("  " + "  ".join(f"{x*ANG:.6f}" for x in slope_terms))
print(f"First-order sum: {slope_terms.sum()*ANG:.6f} angstrom")
print(f"Finite-difference slope: {slope_fd*ANG:.6f} angstrom")
print(f"1s^2 to 2s2p energy: {gap*EV:.4f} eV")
print(f"1s^2 to 2s2p wavelength: {HC/(gap*EV):.3f} angstrom")
print(f"1s^2 to 2s2p oscillator strength: {2*gap*ci.A**2:.6f}")
print(f"1s^2 to 1s2p energy: {gap_low*EV:.4f} eV")
print(f"1s^2 to 1s2p amplitude: {A_low*ANG:.6f} angstrom")
print(f"1s^2 to 1s2p oscillator strength: {2*gap_low*A_low**2:.6f}")
print("Larger s,p CI with closed-channel final state:")
for n, (E0, Ef, A, weight) in zip(sizes, large):
    print(f"  {n} radial functions per l: ground {E0*EV:.4f} eV, "
          f"final {Ef*EV:.4f} eV, |A| {A*ANG:.6f} angstrom")
E0, Ef, A, weight = large[-1]
print(f"Largest-CI 2s2p weight: {weight:.4f}")
print(f"Largest-CI transition energy: {(Ef-E0)*EV:.4f} eV")
print(f"Largest-CI oscillator strength: {2*(Ef-E0)*A**2:.6f}")
print("finished without a failed check")
```

Running it gives:

```
Nuclear charge: 2
He+ orbital energies 1s, 2s=2p: -54.4228, -13.6057 eV
<1s|z|2p>, <2s|z|2p>: 0.19710, -0.79377 angstrom
1S matrix in eV, order 1s^2, 1s2s, 2s^2, 2p^2:
    -74.8313      6.8772      1.1945      1.6091
      6.8772    -55.4119      0.6605     -1.7160
      1.1945      0.6605    -19.0267      2.7616
      1.6091     -1.7160      2.7616    -15.4127
1P matrix in eV, order 1s2p, 2s2p:
    -53.8857     -0.2335
     -0.2335    -16.7945
Small-CI ground energy: -77.1009 eV
Small-CI 1s2p, 2s2p energies: -53.8871, -16.7931 eV
He+ 1s threshold: -54.4228 eV
Ground coefficient 1s^2: 0.952000
Ground coefficient 1s2s: -0.304004
Ground coefficient 2s^2: -0.014571
Ground coefficient 2p^2: -0.032637
Final coefficients 1s2p, 2s2p: -0.006295, 0.999980
Common-orbital amplitude: 0.000000 angstrom
Relaxed phi coefficients 1s, 2s: 0.981015, -0.193931
Relaxed closed-shell energy: -76.8350 eV
Overlap <phi|s'>: -0.200103
<phi|z|2p>: 0.347295 angstrom
Relaxation-only amplitude: -0.098280 angstrom
CI ground to pure 2s2p amplitude: -0.022410 angstrom
Full small-CI amplitude: -0.025567 angstrom
Gaussian-road amplitude, magnitude: 0.025564 angstrom
Gaussian-road relaxed, magnitude: 0.098283 angstrom
Velocity-form small-CI amplitude: -0.041707 angstrom
Amplitude parts in angstrom by ground configuration:
  He+ orbitals:      -0.001671  -0.061438  0.016357  0.021185
  adapted orbitals:  0.000000  -0.060048  0.013296  0.021185
First-order parts in angstrom (final 1s2p; ground 1s2s, 2s^2, 2p^2):
  -0.001595  -0.033210  0.016425  0.012775
First-order sum: -0.005604 angstrom
Finite-difference slope: -0.005604 angstrom
1s^2 to 2s2p energy: 60.3078 eV
1s^2 to 2s2p wavelength: 205.586 angstrom
1s^2 to 2s2p oscillator strength: 0.010347
1s^2 to 1s2p energy: 23.2137 eV
1s^2 to 1s2p amplitude: 0.501268 angstrom
1s^2 to 1s2p oscillator strength: 1.530956
Larger s,p CI with closed-channel final state:
  8 radial functions per l: ground -78.9210 eV, final -17.9932 eV, |A| 0.018767 angstrom
  10 radial functions per l: ground -78.9239 eV, final -18.0047 eV, |A| 0.018607 angstrom
  12 radial functions per l: ground -78.9252 eV, final -18.0058 eV, |A| 0.018584 angstrom
Largest-CI 2s2p weight: 0.8090
Largest-CI transition energy: 60.9194 eV
Largest-CI oscillator strength: 0.005522
finished without a failed check
```
